# X-ray pair weights in indium oxide from atomic numbers

## Problem

An amorphous film of composition In$_2$O$_3$ is studied by X-ray diffraction. The measured structure factor is a sum of three contributions, from In-In, In-O and O-O pairs. Let each atom scatter with an amplitude equal to its atomic number, $Z_{\rm In}=49$ and $Z_{\rm O}=8$.

(a) Estimate the normalized weights of the three contributions by scaling.

(b) Derive the weights and evaluate them to three decimals.

(c) An In atom has six O neighbours. Compare the area of this shell in the X-ray radial distribution with that of a shell of six O atoms around an O atom.

(d) How far do the weights move when the assumption that amplitude equals atomic number is relaxed?

Two conventions are needed. "Normalized" means that the total is divided by the square of the mean scattering amplitude, as in the Faber-Ziman definition of the structure factor. The In-O weight counts both orders of the pair, In-O and O-In.

## First estimate by scaling

The contribution of a kind of pair scales as the number of such pairs times the product of the two amplitudes. The number of ordered pairs of kinds $a$ and $b$ scales as the product of the numbers of atoms. Each species therefore enters through one quantity, its number of atoms times its amplitude.

Take the amplitude of oxygen as the unit. Indium then has an amplitude of $49/8$, which is close to 6. One formula unit contains two In atoms and three O atoms, so the species totals are

$$
\text{In}: 2\times 6=12,\qquad \text{O}: 3\times 1=3 .
$$

Their ratio is $4:1$. Pairs are formed by multiplying the total by itself:

$$
(4+1)^2 = 16+8+1 .
$$

The 16 belongs to In-In, the 8 to In-O in both orders, and the 1 to O-O. Division by 25 gives the estimates 0.64, 0.32 and 0.04.

## Exact solution

**From amplitude to pairs.** Consider $N$ atoms at positions $\mathbf r_i$, each scattering once and elastically. In units of the scattering from one electron, the coherent intensity at scattering vector $\mathbf Q$ is

$$
I(\mathbf Q)=\Big|\sum_i Z_i e^{i\mathbf Q\cdot\mathbf r_i}\Big|^2
=\sum_i Z_i^2+\sum_{i\neq j}Z_iZ_j\,e^{i\mathbf Q\cdot(\mathbf r_i-\mathbf r_j)} .
$$

The first sum holds the terms $i=j$, whose phases cancel. It equals $N\langle Z^2\rangle$ and says nothing about the structure. In the second sum the terms $(i,j)$ and $(j,i)$ are complex conjugates, so their imaginary parts cancel and each exponential may be replaced by its cosine.

Let $c_a$ be the atomic fraction of species $a$. The partial structure factor of species $a$ and $b$ is defined by

$$
S_{ab}(\mathbf Q)-1=\frac{1}{N c_a c_b}\sum_{i\in a}\ \sum_{\substack{j\in b\\ j\ne i}}\cos[\mathbf Q\cdot(\mathbf r_i-\mathbf r_j)] ,
$$

for $\mathbf Q$ outside the forward peak. The factor $c_ac_b$ removes the trivial dependence on the number of pairs. What remains describes how the atoms are arranged. Since the cosine is even, $S_{ab}=S_{ba}$.

All pairs of given species share the same product $Z_aZ_b$. Sorting the second sum by species and dividing by $N$ therefore gives

$$
\frac{I}{N}-\langle Z^2\rangle=\sum_{a,b}c_ac_bZ_aZ_b\,(S_{ab}-1).
$$

**Normalization.** The mean amplitude is

$$
\langle Z\rangle=c_{\rm In}Z_{\rm In}+c_{\rm O}Z_{\rm O}.
$$

The total structure factor is defined by dividing by its square:

$$
S-1=\frac{I/N-\langle Z^2\rangle}{\langle Z\rangle^2}
=w_{\rm InIn}(S_{\rm InIn}-1)+w_{\rm InO}(S_{\rm InO}-1)+w_{\rm OO}(S_{\rm OO}-1).
$$

The double sum contains In-In once, O-O once, and the equal terms In-O and O-In. Hence

$$
w_{\rm InIn}=\frac{(c_{\rm In}Z_{\rm In})^2}{\langle Z\rangle^2},\quad
w_{\rm InO}=\frac{2c_{\rm In}c_{\rm O}Z_{\rm In}Z_{\rm O}}{\langle Z\rangle^2},\quad
w_{\rm OO}=\frac{(c_{\rm O}Z_{\rm O})^2}{\langle Z\rangle^2}.
$$

The three numerators are the expansion of $(c_{\rm In}Z_{\rm In}+c_{\rm O}Z_{\rm O})^2$, which is the denominator, so the weights add up to 1. No position appears in them. Within this model, a crystal and a glass of the same composition have the same weights and differ through the functions $S_{ab}$.

**Numbers.** Two of every five atoms are In, so $c_{\rm In}=0.4$ and $c_{\rm O}=0.6$. Then

$$
c_{\rm In}Z_{\rm In}=0.4\times49=19.6,\qquad c_{\rm O}Z_{\rm O}=0.6\times8=4.8,
$$

$$
\langle Z\rangle=24.4,\qquad \langle Z\rangle^2=595.36 .
$$

The weights follow:

$$
w_{\rm InIn}=\frac{19.6^2}{595.36}=\frac{384.16}{595.36}=0.645,
$$

$$
w_{\rm InO}=\frac{2\times19.6\times4.8}{595.36}=\frac{188.16}{595.36}=0.316,
$$

$$
w_{\rm OO}=\frac{4.8^2}{595.36}=\frac{23.04}{595.36}=0.039 .
$$

## Comparison of the two

The estimate and the exact result have the same structure. Define the ratio of the species totals,

$$
r=\frac{c_{\rm O}Z_{\rm O}}{c_{\rm In}Z_{\rm In}} .
$$

Dividing each numerator and the denominator by $(c_{\rm In}Z_{\rm In})^2$ gives

$$
w_{\rm InIn}=\frac{1}{(1+r)^2},\qquad w_{\rm InO}=\frac{2r}{(1+r)^2},\qquad w_{\rm OO}=\frac{r^2}{(1+r)^2}.
$$

The estimate used $r=1/4$. The given atomic numbers yield $r=4.8/19.6=12/49$, which is smaller by

$$
\delta r=\frac{12}{49}-\frac14=\frac{48-49}{196}=-\frac1{196}\approx-0.0051 .
$$

To first order, the In-In weight changes by

$$
\delta w_{\rm InIn}=-\frac{2\,\delta r}{(1+r)^3}\approx\frac{2\times0.0051}{1.25^3}\approx0.005,
$$

which takes 0.640 to 0.645. Relative to the exact weights, the estimate is 0.8% low for In-In, 1.3% high for In-O and 3.4% high for O-O. The last error is the largest in relative terms because $w_{\rm OO}$ is proportional to $r^2$ when $r$ is small.

Two cases show what $r$ does. If both species scattered equally, only the numbers of atoms would count. Then $r=3/2$, and the weights would be $0.4^2=0.16$, $2\times0.4\times0.6=0.48$ and $0.6^2=0.36$. The atomic numbers thus raise the In-In weight fourfold and lower the O-O weight about ninefold at fixed composition. In the opposite limit, $r\to0$, oxygen becomes invisible. The In-O weight then vanishes as $2r$ and the O-O weight faster, as $r^2$. When $r$ is small, oxygen is therefore seen mainly through its pairs with indium.

The weights also set how errors spread. Suppose $S_{\rm InIn}$ and $S_{\rm InO}$ were known, and $S_{\rm OO}$ were obtained by subtraction. An error $\delta S$ in the total would become $\delta S/w_{\rm OO}$, about 26 times larger. Without that knowledge, one X-ray pattern gives one equation at each $Q$ for three unknown functions.

## Areas of neighbour shells

A weight is neither a fraction of bonds nor a peak height. To find a peak area, we pass to real space. Let $\rho$ be the number of atoms per volume and $g_{ab}(r)$ the pair distribution function; here $r$ is a distance. In an isotropic material, an atom of kind $a$ has on average $4\pi r^2\rho c_b g_{ab}(r)\,dr$ neighbours of kind $b$ between $r$ and $r+dr$. The average of the cosine over all directions is $\sin(Qr)/(Qr)$. The definition of $S_{ab}$ then becomes

$$
S_{ab}(Q)-1=\rho\int_0^\infty 4\pi r^2\,[g_{ab}(r)-1]\,\frac{\sin Qr}{Qr}\,dr .
$$

The subtracted 1 is the uniform background, which contributes to the excluded forward peak alone. This relation is linear. With weights that do not depend on $Q$, the total pair function is therefore $g(r)=\sum w_{ab}\,g_{ab}(r)$, summed over the three kinds of pair.

The number of $b$ neighbours in a shell is $N_{ab}=\int 4\pi r^2\rho c_b g_{ab}\,dr$, taken over the shell. Its contribution to the area under $4\pi r^2\rho\, g(r)$ is

$$
A_{ab}=w_{ab}\int_{\rm shell}4\pi r^2\rho\, g_{ab}\,dr=\frac{w_{ab}N_{ab}}{c_b}.
$$

For six O atoms around In, and for six O atoms around O,

$$
A_{\rm InO}=\frac{0.316\times6}{0.6}=3.16,\qquad
A_{\rm OO}=\frac{0.0387\times6}{0.6}=0.387 .
$$

At equal neighbour numbers the In-O shell has 8.2 times the area of the O-O shell. Counting from the other side changes nothing: six O around each In means $6\times0.4/0.6=4$ In around each O, and $0.316\times4/0.4$ is again 3.16.

## When the amplitude is not the atomic number

The amplitude of an atom is its form factor $f(Q)$, the Fourier transform of its electron density. It equals $Z$ for a neutral atom in the forward limit $Q\to0$, away from absorption edges. At larger $Q$, waves from different parts of the electron cloud interfere and $f$ falls. The derivation above holds at each $Q$ with $Z$ replaced by $f(Q)$. The weights would remain constant if $f_{\rm In}$ and $f_{\rm O}$ fell in proportion, but they do not.

The Thomas-Fermi atom shows why. In this statistical model all neutral atoms have the same density profile, scaled in radius by a length proportional to $Z^{-1/3}$. Hence $f(Q)=Z\,F(QZ^{-1/3})$ with one common function $F$. At the same $Q$, indium has the smaller argument and keeps a larger part of its amplitude. Solving the Thomas-Fermi equation numerically as a boundary-value problem and integrating the density gives the following values. The weights were computed before the amplitudes were rounded.

| $Q$ (Å$^{-1}$) | $f_{\rm In}$ | $f_{\rm O}$ | $w_{\rm InIn}$ | $w_{\rm InO}$ | $w_{\rm OO}$ |
|---|---|---|---|---|---|
| 0 | 49 | 8 | 0.645 | 0.316 | 0.039 |
| 5 | 29 | 3.2 | 0.74 | 0.24 | 0.020 |
| 10 | 18 | 1.7 | 0.77 | 0.21 | 0.015 |

In this model, at $Q=10$ Å$^{-1}$, the In-In weight is about a fifth above its forward value, and the O-O weight is roughly 60% below its own. The model has neither shells nor exchange, so these figures size the effect and are not data for analysis. For oxygen, an unrestricted Hartree-Fock calculation of the free atom in the cc-pVTZ basis gives 3.03 and 1.57 at the two nonzero $Q$. The Thomas-Fermi values lie 5% and 8% above these. Hartree-Fock itself leaves out electron correlation, and no such comparison was made for indium.

At small $Q$, charge transfer acts in the other direction. Its effect fades at larger $Q$, because the transferred electrons are outer ones, whose spread-out density contributes little to $f$ there. With the full formal charges, In$^{3+}$ has 46 electrons and O$^{2-}$ has 10. The mean amplitude stays at $0.4\times46+0.6\times10=24.4$, because the material is neutral. The forward weights, however, become 0.569, 0.371 and 0.060. A partial transfer gives values between these and the neutral ones, since $r$ grows steadily as electrons move from In to O.

## The real film

The composition and atomic numbers used here are those of indium oxide itself. Six O neighbours per In is the value in the ordinary crystal; an amorphous film need not have the same number. The six O atoms around O were chosen for an equal comparison and are not a description of the film. Real films may also lack oxygen. For In$_2$O$_{2.9}$ with neutral atoms the weights are 0.654, 0.310 and 0.037, a shift of about 0.01 or less. Of the effects sized here, the fall of the form factors moves the weights most, so an analysis that covers a wide range of $Q$ needs $f_{\rm In}(Q)$ and $f_{\rm O}(Q)$ in place of 49 and 8. The shell areas in (c) were derived for constant weights. Weights that vary with $Q$ also alter the shape of each peak in real space, so the area found between fixed limits need not equal $w_{ab}N_{ab}/c_b$. Near an absorption edge of indium, its amplitude acquires a further, energy-dependent complex part, and the weights given here do not apply. For a thin film, the scattering from the substrate must be removed before any of these weights is used.
